# Shear modes of trilayer graphene from the graphite shear line: a program that tests the result

```python
# Result under test: rigid layers joined by equal nearest-layer shear springs.
# If the bulk antiphase shear mode has wavenumber W, a free trilayer has
# shear modes at W/2 and sqrt(3)*W/2.
# m: layer mass per area; k: interlayer shear stiffness per area.
# Wavenumbers are in cm^-1; omega = 2*pi*c*wavenumber.
import numpy as np
from scipy import constants as sc

W = 43.5                      # bulk shear mode, cm^-1 (input)
a_nm = 0.246                  # rough in-plane lattice constant, nm
carbon_u = 12.011             # mean atomic mass of carbon, u
T = 300.0                     # temperature of use, K
to_omega = 2 * np.pi * sc.c * 100.0   # rad/s per cm^-1

low = W / 2
high = np.sqrt(3) * W / 2
bilayer = W / np.sqrt(2)


def spring_matrix(n, bonds):
    """Stiffness matrix from a list of (layer, layer, stiffness)."""
    K = np.zeros((n, n))
    for i, j, s in bonds:
        K[i, i] += s
        K[j, j] += s
        K[i, j] -= s
        K[j, i] -= s
    return K


def ring_top(n, s1, s2=0.0):
    """Largest squared frequency of a periodic stack, unit layer mass."""
    bonds = [(i, (i + 1) % n, s1) for i in range(n)]
    bonds += [(i, (i + 2) % n, s2) for i in range(n)]
    return np.linalg.eigvalsh(spring_matrix(n, bonds))[-1]


# Stiffness in SI units, then frequencies by diagonalization.
cell_area = np.sqrt(3) / 2 * (a_nm * 1e-9) ** 2
m = 2 * carbon_u * sc.atomic_mass / cell_area
k = m * (to_omega * W) ** 2 / 4
bulk_diag = np.sqrt(ring_top(12, k) / m) / to_omega
assert abs(bulk_diag - W) < 1e-8

values, shapes = np.linalg.eigh(
    spring_matrix(3, [(0, 1, k), (1, 2, k)]) / m)
assert abs(values[0]) < 1e-10 * values[2]
tri_diag = np.sqrt(values[1:]) / to_omega
assert np.allclose(tri_diag, [low, high], atol=1e-8)
for column, pattern in ((1, [1, 0, -1]), (2, [1, -2, 1])):
    unit = np.array(pattern) / np.linalg.norm(pattern)
    assert abs(abs(unit @ shapes[:, column]) - 1) < 1e-10
pair = np.linalg.eigvalsh(spring_matrix(2, [(0, 1, k)]) / m)[-1]
assert abs(np.sqrt(pair) / to_omega - bilayer) < 1e-8

# Second road: differentiate a periodic registry energy that, like the
# springs, couples adjacent layers only.
# Lengths are in lattice constants; the energy scale cancels in the ratios.
G = 2 * np.pi * np.array([[1, -1 / np.sqrt(3)], [0, 2 / np.sqrt(3)],
                          [-1, -1 / np.sqrt(3)]])
tau = np.array([0.5, np.sqrt(3) / 6])   # AB lateral offset


def registry(shift):
    return np.sum(np.cos(G @ shift))


def hessian(energy, x0, h=1e-3):
    n = len(x0)
    step = h * np.eye(n)
    H = np.zeros((n, n))
    for i in range(n):
        for j in range(n):
            H[i, j] = (energy(x0 + step[i] + step[j])
                       - energy(x0 + step[i] - step[j])
                       - energy(x0 - step[i] + step[j])
                       + energy(x0 - step[i] - step[j])) / (4 * h * h)
    return H


def bulk_energy(x):
    return registry(x[2:] - x[:2]) + registry(x[:2] - x[2:])


def trilayer_energy(x):
    return registry(x[2:4] - x[:2]) + registry(x[4:] - x[2:4])


zero = np.zeros(2)
bulk_eig = np.linalg.eigvalsh(
    hessian(bulk_energy, np.concatenate([zero, tau])))
assert abs(bulk_eig[3] / bulk_eig[2] - 1) < 1e-4
registry_lines = {}
for name, third in (("ABA", zero), ("ABC", 2 * tau)):
    eig = np.linalg.eigvalsh(
        hessian(trilayer_energy, np.concatenate([zero, tau, third])))
    assert np.all(np.abs(eig[:2]) < 1e-4 * bulk_eig[-1])
    lines = W * np.sqrt(eig[2:] / bulk_eig[-1])
    assert np.allclose(lines, [low, low, high, high], atol=0.01)
    registry_lines[name] = lines

# Neglected effects. Here unit layer mass is used and k/m is in cm^-2.
x = (W / 2) ** 2


def trilayer_lines(s1, s2=0.0, substrate=0.0):
    K = spring_matrix(3, [(0, 1, s1), (1, 2, s1), (0, 2, s2)])
    K[0, 0] += substrate
    return np.sqrt(np.linalg.eigvalsh(K)[1:])


base = np.array([low, high])
bond_f, second_f, sub_f = 0.05, 0.02, 0.05   # trial strengths over k
bond = trilayer_lines(x * (1 + bond_f))
assert np.allclose(bond, base * np.sqrt(1 + bond_f))
assert abs(bond[1] / bond[0] - np.sqrt(3)) < 1e-10

second = trilayer_lines(x, s2=second_f * x)
assert abs(np.sqrt(ring_top(12, x, second_f * x)) - W) < 1e-8
assert np.allclose(second, [low * np.sqrt(1 + 2 * second_f), high])

sub = trilayer_lines(x, substrate=sub_f * x)
first_order = base * np.array([sub_f / 4, sub_f / 36])
assert np.allclose(sub - base, first_order, atol=0.02)

# Flexible layers: two atoms each, interlayer springs on one atom only.
# The atom mass is the unit; the coupling is recalibrated to the bulk line.
internal = 1580.0             # rough in-plane optical mode, cm^-1
g = internal ** 2 / 2
coupling = (g * g / (g - W ** 2) - g + W ** 2) / 4
bulk_bonds = [(0, 1, g), (2, 3, g), (0, 2, 2 * coupling)]
flex_bulk = np.sqrt(np.linalg.eigvalsh(spring_matrix(4, bulk_bonds))[1])
assert abs(flex_bulk - W) < 1e-5
flex_bonds = [(0, 1, g), (2, 3, g), (4, 5, g),
              (0, 2, coupling), (2, 4, coupling)]
flex = np.sqrt(np.linalg.eigvalsh(spring_matrix(6, flex_bonds))[1:3])
assert np.all(np.abs(flex - base) < 0.05)

# Uniform softening of every bond, set by a bulk line lower by 1 cm^-1.
soft_bulk = W - 1.0
soft = trilayer_lines((soft_bulk / 2) ** 2)
assert np.allclose(base - soft, [0.5, np.sqrt(3) / 2])

# Wrong calibration: bulk mistaken for an isolated pair (m*omega^2 = 2k).
wrong = trilayer_lines(W ** 2 / 2)
assert np.allclose(wrong / base, np.sqrt(2))

theta = sc.h * sc.c * 100 * base / sc.k
occupation = 1 / np.expm1(theta / T)

print(f"Bulk shear mode, input: {W:.1f} cm^-1")
print(f"Lattice constant, rough input: {a_nm:.3f} nm")
print(f"Carbon atomic mass, input: {carbon_u:.3f} u")
print(f"Layer mass per area: {m * 1e6:.3f} mg/m^2")
print(f"Interlayer shear stiffness k: {k / 1e18:.2f} GPa/nm")
print(f"Bulk mode from 12-layer ring: {bulk_diag:.2f} cm^-1")
print(f"Trilayer lower mode, formula: {low:.2f} cm^-1")
print(f"Trilayer upper mode, formula: {high:.2f} cm^-1")
print(f"Trilayer lower mode, diagonalized: {tri_diag[0]:.2f} cm^-1")
print(f"Trilayer upper mode, diagonalized: {tri_diag[1]:.2f} cm^-1")
print(f"Lower mode converted: {low * sc.c * 1e-10:.3f} THz")
print(f"Upper mode converted: {high * sc.c * 1e-10:.3f} THz")
print(f"Upper/lower ratio: {tri_diag[1] / tri_diag[0]:.4f}")
print(f"Bilayer mode: {bilayer:.2f} cm^-1")
for name, lines in registry_lines.items():
    print(f"{name} registry energy, lower pair: "
          f"{lines[0]:.3f}, {lines[1]:.3f} cm^-1")
    print(f"{name} registry energy, upper pair: "
          f"{lines[2]:.3f}, {lines[3]:.3f} cm^-1")
print(f"Wrong pair calibration: {wrong[0]:.2f}, {wrong[1]:.2f} cm^-1")
print(f"Temperature of use: {T:.0f} K")
print(f"Mean phonon number, lower, upper: "
      f"{occupation[0]:.2f}, {occupation[1]:.2f}")
print("Shifts below: lower mode, upper mode")
print(f"Both bonds stiffer by {100 * bond_f:.0f}% (trial): "
      f"{bond[0] - low:+.2f}, {bond[1] - high:+.2f} cm^-1")
print(f"Second-layer spring {100 * second_f:.0f}% of k (trial): "
      f"{second[0] - low:+.2f}, {abs(second[1] - high):.2f} cm^-1")
print(f"Substrate spring {100 * sub_f:.0f}% of k (trial): "
      f"{sub[0] - low:+.2f}, {sub[1] - high:+.2f} cm^-1")
print(f"Internal layer mode, rough input: {internal:.0f} cm^-1")
print(f"Flexible layers, springs on one atom: {flex[0] - low:+.4f}, "
      f"{flex[1] - high:+.4f} cm^-1")
print(f"Bulk line softened to {soft_bulk:.1f} cm^-1 (trial): "
      f"{soft[0] - low:+.2f}, {soft[1] - high:+.2f} cm^-1")
print("all assertions hold")
```

Output:

```
Bulk shear mode, input: 43.5 cm^-1
Lattice constant, rough input: 0.246 nm
Carbon atomic mass, input: 12.011 u
Layer mass per area: 0.761 mg/m^2
Interlayer shear stiffness k: 12.78 GPa/nm
Bulk mode from 12-layer ring: 43.50 cm^-1
Trilayer lower mode, formula: 21.75 cm^-1
Trilayer upper mode, formula: 37.67 cm^-1
Trilayer lower mode, diagonalized: 21.75 cm^-1
Trilayer upper mode, diagonalized: 37.67 cm^-1
Lower mode converted: 0.652 THz
Upper mode converted: 1.129 THz
Upper/lower ratio: 1.7321
Bilayer mode: 30.76 cm^-1
ABA registry energy, lower pair: 21.750, 21.750 cm^-1
ABA registry energy, upper pair: 37.672, 37.672 cm^-1
ABC registry energy, lower pair: 21.750, 21.750 cm^-1
ABC registry energy, upper pair: 37.672, 37.672 cm^-1
Wrong pair calibration: 30.76, 53.28 cm^-1
Temperature of use: 300 K
Mean phonon number, lower, upper: 9.10, 5.05
Shifts below: lower mode, upper mode
Both bonds stiffer by 5% (trial): +0.54, +0.93 cm^-1
Second-layer spring 2% of k (trial): +0.43, 0.00 cm^-1
Substrate spring 5% of k (trial): +0.27, +0.05 cm^-1
Internal layer mode, rough input: 1580 cm^-1
Flexible layers, springs on one atom: +0.0062, +0.0036 cm^-1
Bulk line softened to 42.5 cm^-1 (trial): -0.50, -0.87 cm^-1
all assertions hold
```
